# Why relativistic pseudopotentials work with a nonrelativistic kinetic operator: a numerical check

```python
"""
Result under test: in a common potential V the relativistic shift of an s level is
    E - e = - Int (E - V) Q q dr / Int P p dr ,
it is collected deep inside the core, and a norm-conserving pseudopotential made
from the relativistic orbital carries it with a nonrelativistic kinetic operator.
P, Q : large and small Dirac radial functions, E : Dirac energy without rest energy
p, q : nonrelativistic radial function and q = (p' - p/r)/(2c), e : its energy
G, g : 2cQ and 2cq, the quantities integrated numerically
rv   : r times the potential; "on" is 1 in cells where relativity acts, else 0
System: one valence electron in the field of a Cs+ core with local exchange.
Hartree atomic units throughout.
"""
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq

C = 1.0 / fine_structure
EV = physical_constants["Hartree energy in eV"][0]
Z = 55
RC = 5.0                                   # pseudopotential radius
HALF = 0.0025                              # half of the logarithmic step
r = RC * np.exp(HALF * np.arange(-7096, 1201))
RN = r[::2]                                # nodes of the radial integration
MATCH = 3548                               # node at which r equals RC
LAST = len(RN) - 1
R = r[::8]                                 # grid of the self-consistent core
W = R * 8 * HALF                           # quadrature weights on that grid


def accumulate(values, radius):
    """Running integral of values over the radius."""
    x = np.log(radius)
    return CubicSpline(x, values * radius).antiderivative()(x)


# ---------- self-consistent Cs+ core in a kinetically balanced Gaussian basis
EXPONENTS = 0.05 * 2.0 ** np.arange(30)
SHELLS = {-1: 5, 1: 4, -2: 4, 2: 2, -3: 2}  # kappa: number of filled shells


def make_basis(kappa):
    l = kappa if kappa > 0 else -kappa - 1
    radius = R[:, None]
    phi = radius ** (l + 1) * np.exp(-EXPONENTS * radius ** 2)
    phi = phi / np.sqrt(W @ phi ** 2)
    chi = ((l + 1 + kappa) / radius - 2 * EXPONENTS * radius) * phi
    return phi, chi


BASIS = {kappa: make_basis(kappa) for kappa in SHELLS}


def channel(kappa, rv, relativistic):
    """Energies and radial densities of the filled shells of one kappa."""
    phi, chi = BASIS[kappa]
    n, size = SHELLS[kappa], len(EXPONENTS)
    wv = (W * rv / R)[:, None]
    s = phi.T @ (W[:, None] * phi)
    t = chi.T @ (W[:, None] * chi) / 2
    v = phi.T @ (wv * phi)
    if not relativistic:
        e, a = eigh(t + v, s)
        return e[:n], (phi @ a[:, :n]) ** 2
    u = chi.T @ (wv * chi)
    h = np.block([[v, t], [t, u / (4 * C ** 2) - t]])
    metric = np.block([[s, 0 * s], [0 * s, t / (2 * C ** 2)]])
    e, a = eigh(h, metric)
    e, a = e[size:size + n], a[:, size:size + n]
    return e, (phi @ a[:size]) ** 2 + (chi @ a[size:] / (2 * C)) ** 2


def core_field(relativistic):
    """r*V of the Cs+ core on the fine grid, its 5s energy, electron number."""
    rv = -1 - 54 / (1 + 0.536 * R * Z ** (1 / 3) / 0.8853) ** 2
    for _ in range(150):
        density = np.zeros_like(R)
        for kappa in SHELLS:
            e, d = channel(kappa, rv, relativistic)
            density += 2 * abs(kappa) * d.sum(axis=1)
            if kappa == -1:
                e5s = e[4]
        inside = accumulate(density, R)
        outside = accumulate(density / R, R)
        exchange = -np.cbrt(3 * density / (4 * np.pi * R ** 2) / np.pi)
        new = -Z + inside + R * (outside[-1] - outside + exchange)
        change = np.max(np.abs(new - rv)[R < RC])
        rv = rv + 0.4 * (new - rv)
        if change < 1e-7:
            break
    assert change < 1e-7
    return CubicSpline(np.log(R), rv)(np.log(r)), e5s, inside[-1]


# ---------- radial integration of s states, relativity switchable in space
def propagate(start_value, energy, rv, on, start, stop):
    d = 1 if stop > start else -1
    nodes = np.arange(start, stop, d)
    cell = nodes if d > 0 else nodes - 1

    def generator(i):
        kinetic = energy * r[i] - rv[i]
        a = np.empty((len(i), 2, 2))
        a[:, 0, 0], a[:, 1, 1] = 1.0, -1.0
        a[:, 0, 1] = r[i] + on[cell] * kinetic / (2 * C ** 2)
        a[:, 1, 0] = -2 * kinetic
        return a

    h, one = d * 2 * HALF, np.eye(2)
    a0 = generator(2 * nodes)
    am = generator(2 * nodes + d)
    a1 = generator(2 * nodes + 2 * d)
    k2 = am @ (one + h / 2 * a0)
    k3 = am @ (one + h / 2 * k2)
    k4 = a1 @ (one + h * k3)
    steps = one + h / 6 * (a0 + 2 * k2 + 2 * k3 + k4)
    p, g = start_value
    path = [(p, g)]
    for (t00, t01), (t10, t11) in steps.tolist():
        p, g = t00 * p + t01 * g, t10 * p + t11 * g
        path.append((p, g))
    return np.array(path)


def two_sided(energy, rv, on):
    charge = -rv[0]
    gamma = np.sqrt(1 - (on[0] * charge / C) ** 2)
    out = propagate((1.0, -2 * charge / (1 + gamma)), energy, rv, on, 0, MATCH)
    slope = -np.sqrt(-2 * energy) - 1 / RN[-1]
    inn = propagate((1.0, slope), energy, rv, on, LAST, MATCH)
    return out, inn


def mismatch(energy, rv, on):
    out, inn = two_sided(energy, rv, on)
    a, b = out[-1] / np.hypot(*out[-1]), inn[-1] / np.hypot(*inn[-1])
    return a[0] * b[1] - a[1] * b[0]


def eigenstate(rv, on, which=0, window=(-0.6, -0.04), points=16):
    """Energy, P and G of the state number 'which' inside the energy window."""
    trial = np.linspace(*window, points)
    f = np.array([mismatch(e, rv, on) for e in trial])
    i = np.where(f[1:] * f[:-1] < 0)[0][which]
    energy = brentq(mismatch, trial[i], trial[i + 1], args=(rv, on),
                    xtol=1e-13, rtol=1e-14)
    out, inn = two_sided(energy, rv, on)
    scale = (out[-1] @ inn[-1]) / (inn[-1] @ inn[-1])
    both = np.vstack([out[:-1], scale * inn[::-1]])
    big, small = both[:, 0], both[:, 1]
    weight = np.append(on, on[-1]) / (4 * C ** 2)
    norm = np.sqrt(accumulate(big ** 2 + weight * small ** 2, RN)[-1])
    return energy, big / norm, small / norm


def node_radii(big):
    return RN[1:][big[1:] * big[:-1] < 0]


def pseudopotential(rv, energy, big, small, relativistic):
    """r*V for which the nodeless norm-conserving orbital solves Schroedinger."""
    k = MATCH
    v = rv[2 * k] / RC
    mass = 1 + relativistic * (energy - v) / (2 * C ** 2)
    slope = RC * mass * small[k] / big[k]
    curve = 2 * RC ** 2 * (v - energy) - slope ** 2 - 2 * slope
    density = big ** 2 + relativistic * small ** 2 / (4 * C ** 2)
    norm = accumulate(density, RN)[k]
    a2 = (curve - slope) / 8
    a1 = (slope - 4 * a2) / 2
    a0 = np.log(abs(big[k]) / RC) - a1 - a2
    inner = RN[:k + 1]
    y = (inner / RC) ** 2

    def excess(t):
        orbital = inner * np.exp(a0 + a1 * y + a2 * y ** 2 + t * (1 - y) ** 3)
        return accumulate(orbital ** 2, inner)[-1] - norm

    t = brentq(excess, -20, 20, xtol=1e-13)
    x2 = np.minimum(r / RC, 1.0) ** 2
    first = 2 * a1 + 4 * a2 * x2 - 6 * t * (1 - x2) ** 2
    second = (2 * a1 + 12 * a2 * x2 - 6 * t * (1 - x2) ** 2
              + 24 * t * x2 * (1 - x2))
    v_in = energy + (second + x2 * first ** 2 + 2 * first) / (2 * RC ** 2)
    return np.where(r < RC, r * v_in, rv), norm


# ---------- solver checks
sommerfeld = C ** 2 * (np.sqrt(1 - (Z / C) ** 2) - 1)
gauss_1s = channel(-1, -Z * np.ones_like(R), True)[0][0]
assert abs(gauss_1s / sommerfeld - 1) < 2e-5

rv_rel, e5s_gauss, count_rel = core_field(True)
rv_non, e5s_non, count_non = core_field(False)
assert abs(count_rel - 54) < 1e-4 and abs(count_non - 54) < 1e-4
ON, OFF = np.ones(LAST), np.zeros(LAST)
e5s_radial = eigenstate(rv_rel, ON, 0, (e5s_gauss - 0.05, e5s_gauss + 0.05), 2)[0]
assert abs(e5s_radial - e5s_gauss) < 1e-4

# ---------- 6s: direct and indirect shift, each by eigenvalues and by integral
E, P, G = eigenstate(rv_rel, ON)
e_mid, p_mid, g_mid = eigenstate(rv_rel, OFF)
e_non, p_non, g_non = eigenstate(rv_non, OFF)
assert all(len(node_radii(f)) == 5 for f in (P, p_mid, p_non))
direct, indirect, total = E - e_mid, e_mid - e_non, E - e_non
V = rv_rel[::2] / RN
dV = (rv_rel - rv_non)[::2] / RN
overlap = accumulate(P * p_mid, RN)[-1]
D = -accumulate((E - V) * G * g_mid, RN) / (4 * C ** 2) / overlap
I = accumulate(dV * p_mid * p_non, RN) / accumulate(p_mid * p_non, RN)[-1]
assert abs(D[-1] - direct) < 1e-6
assert abs(I[-1] - indirect) < 1e-6
first_order = -accumulate((e_mid - V) * g_mid ** 2, RN)[-1] / (4 * C ** 2)
probability = accumulate(P ** 2 + G ** 2 / (4 * C ** 2), RN)


def settled(running, tolerance):
    """Radius beyond which the rest is below tolerance times |direct shift|."""
    far = np.abs(running - running[-1]) > tolerance * abs(direct)
    return RN[np.where(far)[0][-1]]


assert settled(D, 0.1) < 1.0 and settled(D, 0.01) < RC
assert abs(I[-1] - I[MATCH]) < 0.05 * abs(direct)

print("Cs 6s electron in the field of a Cs+ core, local exchange")
print(f"speed of light c = {C:.4f} a.u.")
print(f"hydrogenic 1s, Z=55: closed Dirac formula {sommerfeld:.4f} Ha")
print(f"hydrogenic 1s, Z=55: Gaussian basis       {gauss_1s:.4f} Ha")
print(f"core 5s, Gaussian basis     {e5s_gauss:.6f} Ha")
print(f"core 5s, radial integration {e5s_radial:.6f} Ha")
print(f"6s Dirac, relativistic core            {E:.7f} Ha")
print(f"6s nonrelativistic, relativistic core  {e_mid:.7f} Ha")
print(f"6s nonrelativistic, nonrelativ. core   {e_non:.7f} Ha")
print(f"direct shift, eigenvalues   {1e3 * direct:.5f} mHa")
print(f"direct shift, integral      {1e3 * D[-1]:.5f} mHa")
print(f"direct shift, first order   {1e3 * first_order:.5f} mHa")
print(f"indirect shift, eigenvalues {1e3 * indirect:.5f} mHa")
print(f"indirect shift, integral    {1e3 * I[-1]:.5f} mHa")
print(f"total shift {1e3 * total:.5f} mHa = {total * EV:.5f} eV")
print(f"outermost 6s node at r = {node_radii(P)[-1]:.3f} bohr")
for tol in (0.5, 0.1, 0.01):
    print(f"direct: rest below {100 * tol:.0f}% of it beyond r = "
          f"{settled(D, tol):.4f} bohr")
print(f"indirect: rest below 1% of direct beyond r = {settled(I, 0.01):.3f} bohr")

# ---------- relativity acting only inside, or only outside, a chosen radius
print("columns: r (bohr); (E-V)/2c^2; 6s probability inside r;")
print("  D(r) (mHa); indirect up to r (mHa); shift, relativity only inside r (mHa)")
for radius in (0.003, 0.01, 0.03, 0.1, 0.3, 1.0, 3.0):
    k = int(np.argmin(np.abs(np.log(RN / radius))))
    inside_on = np.where(np.arange(LAST) < k, 1.0, 0.0)
    e_s, p_s, g_s = eigenstate(rv_rel, inside_on)
    part = accumulate(((e_s - V) * g_s * g_mid)[:k + 1], RN[:k + 1])[-1]
    part = -part / (4 * C ** 2) / accumulate(p_s * p_mid, RN)[-1]
    assert abs(part - (e_s - e_mid)) < 1e-6
    assert abs(D[k] - (e_s - e_mid)) < 0.1 * abs(direct)
    if radius >= 1.0:
        assert abs(e_s - E) < 0.03 * abs(direct)
    print(f"{RN[k]:.4f} {(E - V[k]) / (2 * C ** 2):.2e} {probability[k]:.2e} "
          f"{1e3 * D[k]:.4f} {1e3 * I[k]:.4f} {1e3 * (e_s - e_mid):.4f}")
k_one = int(np.argmin(np.abs(np.log(RN))))
outside_on = np.where(np.arange(LAST) >= k_one, 1.0, 0.0)
outer_shift = eigenstate(rv_rel, outside_on)[0] - e_mid
assert abs(outer_shift) < 0.03 * abs(direct)
print(f"shift, relativity only outside 1 bohr: {1e3 * outer_shift:.5f} mHa")

# ---------- pseudopotentials used with the nonrelativistic kinetic operator
pp_rel, norm_rel = pseudopotential(rv_rel, E, P, G, 1)
pp_non, norm_non = pseudopotential(rv_non, e_non, p_non, g_non, 0)
e6_pp, p6_pp, g6_pp = eigenstate(pp_rel, OFF)
e6_pp_non = eigenstate(pp_non, OFF)[0]
assert len(node_radii(p6_pp)) == 0
assert abs(e6_pp - E) < 2e-6 and abs(e6_pp_non - e_non) < 2e-6
extra = eigenstate(pp_rel, ON)[0] - e6_pp
assert abs(extra) < 0.01 * abs(direct)
e7_rel = eigenstate(rv_rel, ON, 1)[0]
e7_non = eigenstate(rv_non, OFF, 1)[0]
e7_pp = eigenstate(pp_rel, OFF, 1)[0]
e7_pp_non = eigenstate(pp_non, OFF, 1)[0]
shift7, shift7_pp = e7_rel - e7_non, e7_pp - e7_pp_non
assert abs(shift7_pp - shift7) < 0.1 * abs(shift7)
largest = np.max(np.abs(e6_pp - pp_rel / r)) / (2 * C ** 2)

print(f"pseudopotential radius {RC:.1f} bohr, 6s norm inside {norm_rel:.5f}")
print(f"pseudopotential at the origin {pp_rel[0] / r[0]:.4f} Ha")
print(f"largest |E-V|/2c^2 in the pseudopotential {largest:.2e}")
print(f"6s, pseudopotential, nonrelativistic kinetic {e6_pp:.7f} Ha")
print(f"  its error against Dirac {1e6 * (e6_pp - E):.3f} microHa")
print(f"  change if Dirac kinetics is used there {1e6 * extra:.3f} microHa")
print(f"  ratio |direct shift / that change| {abs(direct / extra):.0f}")
print(f"7s Dirac {e7_rel:.7f} Ha; nonrelativistic {e7_non:.7f} Ha")
print(f"7s pseudo: relativistic {e7_pp:.7f} Ha; nonrelativ. {e7_pp_non:.7f} Ha")
print(f"7s relativistic shift, all-electron     {1e3 * shift7:.5f} mHa")
print(f"7s relativistic shift, pseudopotentials {1e3 * shift7_pp:.5f} mHa")
print(f"7s pseudization error, relativistic {1e3 * (e7_pp - e7_rel):.5f} mHa")
print("OK")
```

Printed output:

```
Cs 6s electron in the field of a Cs+ core, local exchange
speed of light c = 137.0360 a.u.
hydrogenic 1s, Z=55: closed Dirac formula -1578.8736 Ha
hydrogenic 1s, Z=55: Gaussian basis       -1578.8628 Ha
core 5s, Gaussian basis     -1.128717 Ha
core 5s, radial integration -1.128729 Ha
6s Dirac, relativistic core            -0.1850288 Ha
6s nonrelativistic, relativistic core  -0.1696678 Ha
6s nonrelativistic, nonrelativ. core   -0.1763024 Ha
direct shift, eigenvalues   -15.36099 mHa
direct shift, integral      -15.36099 mHa
direct shift, first order   -13.66513 mHa
indirect shift, eigenvalues 6.63457 mHa
indirect shift, integral    6.63457 mHa
total shift -8.72642 mHa = -0.23746 eV
outermost 6s node at r = 2.095 bohr
direct: rest below 50% of it beyond r = 0.0166 bohr
direct: rest below 10% of it beyond r = 0.0437 bohr
direct: rest below 1% of it beyond r = 0.3056 bohr
indirect: rest below 1% of direct beyond r = 4.828 bohr
columns: r (bohr); (E-V)/2c^2; 6s probability inside r;
  D(r) (mHa); indirect up to r (mHa); shift, relativity only inside r (mHa)
0.0030 4.81e-01 6.53e-07 -0.6109 0.0042 -0.4832
0.0100 1.39e-01 1.06e-05 -4.1544 0.0908 -3.7989
0.0300 4.19e-02 3.66e-05 -12.2479 0.3202 -12.2227
0.1002 9.50e-03 2.63e-04 -14.3951 0.9987 -14.3450
0.2995 1.80e-03 1.44e-03 -15.1973 2.0159 -15.1906
0.9994 1.62e-04 8.80e-03 -15.3555 3.3042 -15.3552
3.0025 1.08e-05 9.80e-02 -15.3610 5.5063 -15.3609
shift, relativity only outside 1 bohr: -0.00557 mHa
pseudopotential radius 5.0 bohr, 6s norm inside 0.58127
pseudopotential at the origin 0.1013 Ha
largest |E-V|/2c^2 in the pseudopotential 7.62e-06
6s, pseudopotential, nonrelativistic kinetic -0.1850289 Ha
  its error against Dirac -0.085 microHa
  change if Dirac kinetics is used there -0.016 microHa
  ratio |direct shift / that change| 986326
7s Dirac -0.0650962 Ha; nonrelativistic -0.0634353 Ha
7s pseudo: relativistic -0.0655929 Ha; nonrelativ. -0.0638123 Ha
7s relativistic shift, all-electron     -1.66094 mHa
7s relativistic shift, pseudopotentials -1.78055 mHa
7s pseudization error, relativistic -0.49669 mHa
OK
```
